**Range-parameter tuning for three polyenes**

The program minimises $J^2=J_N^2+J_A^2$, where $J_N$ and $J_A$ are the sums of the highest occupied orbital energy and the vertical ionization energy for the neutral molecule and its anion. The parameter $w$ sets the long-range interaction $\operatorname{erf}(wr)/r$ in LC-LDA with the 3-21G basis. The tuned values are 0.436, 0.364 and 0.318 bohr$^{-1}$ for C$_2$H$_4$, C$_4$H$_6$ and C$_6$H$_8$, and the program asserts this decrease. It also asserts agreement of the exchange formula with exchange-hole quadrature, of its potential with finite differences, and of two limiting energies with separate PySCF calculations. Further assertions cover the ionization energy from fractional occupations, the butadiene minimum against direct points on both sides, and the sensitivity to the grid. All three anions are unbound in this basis. For ethylene, the lowest anion has an ionization energy of −2.71 eV in 6-31G, with the extra electron in the π* orbital, and −0.93 eV in 6-31++G, where the electron occupies a diffuse σ orbital instead. With the electron kept in π*, 6-31++G gives −1.57 eV. The anion values are therefore compact-basis results and not converged electron affinities.

## Verification by program

```python
"""Tuning of LC-LDA for polyenes, tested from charge-state energies.

Result under test: the range parameter omega minimising J_N^2 + J_A^2
decreases from C2H4 through C4H6 to C6H8 in a fixed compact basis.
J_N = HOMO(neutral) + E(cation) - E(neutral)
J_A = HOMO(anion) + E(neutral) - E(anion)
omega: inverse length in erf(omega*r)/r, in bohr^-1.
Energies are in hartree internally and in eV when printed.
The functional has short-range local exchange, long-range exact exchange
and VWN correlation. Geometries are fixed; ionization is vertical.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants, integrate, special
from pyscf import gto, scf, dft

EV = constants.physical_constants["Hartree energy in eV"][0]
BOHR = constants.physical_constants["Bohr radius"][0] * 1e10
DOUBLE, SINGLE, CH = 1.34, 1.46, 1.09
GRID = {"C": (35, 110), "H": (20, 86)}
FINE_GRID = {"C": (60, 302), "H": (50, 194)}
SCF_TOL = 3e-5


def short_range_exchange(rho, omega):
    """Energy density and potential for one spin density."""
    a = omega / (2 * np.cbrt(6 * np.pi**2 * rho))
    s = np.minimum(a, 3.0)
    gauss = np.exp(-1 / (4 * s**2))
    bracket = (np.sqrt(np.pi) * special.erf(1 / (2 * s))
               + (2*s - 4*s**3) * gauss - 3*s + 4*s**3)
    near = 1 - 8 * s * bracket / 3
    near_slope = -8 * (bracket + s * (12*s**2*(1-gauss) - 3)) / 3
    b = np.maximum(a, 3.0)
    far = 1/(36*b**2) - 1/(960*b**4) + 1/(26880*b**6) - 1/(829440*b**8)
    far_slope = (-2/(36*b**3) + 4/(960*b**5)
                 - 6/(26880*b**7) + 8/(829440*b**9))
    factor = np.where(a < 3, near, far)
    slope = np.where(a < 3, near_slope, far_slope)
    prefactor = -1.5 * np.cbrt(3 / (4*np.pi))
    energy = prefactor * rho**(4/3) * factor
    potential = prefactor * np.cbrt(rho) * (4*factor - a*slope) / 3
    return energy, potential


def polyene_atoms(units):
    """Planar all-trans chain with 120-degree bond angles."""
    atoms, position = [], np.zeros(3)
    count = 2 * units
    for i in range(count):
        sign = 1 if i % 2 == 0 else -1
        forward = np.array([np.sqrt(3)/2, sign/2, 0.0])
        backward = np.array([-np.sqrt(3)/2, sign/2, 0.0])
        outward = np.array([0.0, -sign, 0.0])
        atoms.append(("C", position.copy()))
        atoms.append(("H", position + CH * outward))
        if i == 0:
            atoms.append(("H", position + CH * backward))
        if i == count - 1:
            atoms.append(("H", position + CH * forward))
        position = position + (DOUBLE if i % 2 == 0 else SINGLE) * forward
    return atoms


class Oligomer:
    def __init__(self, units, basis="3-21g", grid=GRID):
        self.name = f"C{2*units}H{2*units+2}"
        self.atoms, self.basis = polyene_atoms(units), basis
        self.mol = self.molecule()
        self.nao, self.nocc = self.mol.nao_nr(), self.mol.nelectron // 2
        self.h = self.mol.intor("int1e_kin") + self.mol.intor("int1e_nuc")
        self.overlap = self.mol.intor("int1e_ovlp")
        value, vector = np.linalg.eigh(self.overlap)
        self.x = (vector / np.sqrt(value)) @ vector.T
        self.eri = self.mol.intor("int2e", aosym="s8")
        mesh = dft.gen_grid.Grids(self.mol)
        mesh.atom_grid = grid
        mesh.build()
        # Reflection symmetry permits integration over half of space.
        z = mesh.coords[:, 2]
        keep = z > -1e-9
        self.weights = mesh.weights[keep] * np.where(z[keep] > 1e-9, 2, 1)
        self.ao = dft.numint.eval_ao(self.mol, mesh.coords[keep])
        self.odd = np.array(["pz" in label for label in self.mol.ao_labels()])
        self.same_parity = self.odd[:, None] == self.odd[None, :]
        initial = np.asarray(scf.hf.init_guess_by_minao(self.mol)) / 2
        self.starts = {0: np.array([initial])}

    def molecule(self, charge=0, spin=0):
        return gto.M(atom=self.atoms, basis=self.basis, charge=charge,
                     spin=spin, unit="Angstrom", verbose=0)

    def long_range(self, omega):
        with self.mol.with_range_coulomb(omega):
            return self.mol.intor("int2e", aosym="s8")

    def density(self, orbitals, electrons):
        occupation = np.clip(electrons - np.arange(self.nao), 0, 1)
        return (orbitals * occupation) @ orbitals.T

    def semilocal(self, dm, omega):
        rho = [np.maximum(np.einsum("gi,gi->g", self.ao @ d, self.ao), 1e-12)
               for d in dm]
        energy, potentials = 0.0, []
        for r in rho:
            e, v = short_range_exchange(r, omega)
            energy += (2 / len(dm)) * np.dot(self.weights, e)
            potentials.append(v)
        pair = np.array([rho[0], rho[-1]])
        ec, vc = dft.libxc.eval_xc(",vwn", pair, spin=1, deriv=1)[:2]
        energy += np.dot(self.weights, pair.sum(axis=0) * ec)
        vc = np.asarray(vc[0])
        if vc.shape[0] != 2:
            vc = vc.T
        matrices = []
        for i, v in enumerate(potentials):
            weighted = self.ao * (self.weights * (v + vc[i]))[:, None]
            matrices.append((self.ao.T @ weighted) * self.same_parity)
        return energy, np.array(matrices)

    def solve(self, omega, lr, n_up, n_down, start):
        counts = [n_up] if n_up == n_down else [n_up, n_down]
        multiplicity = 2 / len(counts)
        dm = np.array(start[:len(counts)])
        focks, errors = [], []
        for iteration in range(100):
            total = multiplicity * dm.sum(axis=0)
            vj = scf.hf.dot_eri_dm(self.eri, total, hermi=1, with_k=False)[0]
            vk = scf.hf.dot_eri_dm(lr, dm, hermi=1, with_j=False)[1]
            exc, vxc = self.semilocal(dm, omega)
            fock = self.h + vj - vk + vxc
            energy = (self.mol.energy_nuc() + np.sum((self.h+vj/2)*total)
                      - multiplicity*np.sum(vk*dm)/2 + exc)
            error = np.array([self.x.T @ (f@d@self.overlap
                              - self.overlap@d@f) @ self.x
                              for f, d in zip(fock, dm)])
            if iteration > 0 and np.max(np.abs(error)) < SCF_TOL:
                break
            focks, errors = (focks+[fock])[-8:], (errors+[error])[-8:]
            size = len(focks)
            matrix = np.zeros((size+1, size+1))
            matrix[:size, :size] = [[np.sum(p*q) for q in errors]
                                    for p in errors]
            matrix[:size, size] = matrix[size, :size] = 1
            rhs = np.zeros(size+1)
            rhs[-1] = 1
            mix = np.linalg.lstsq(matrix, rhs, rcond=None)[0][:size]
            trial = sum(c*f for c, f in zip(mix, focks))
            orbitals = [self.x @ np.linalg.eigh(self.x.T@f@self.x)[1]
                        for f in trial]
            dm = np.array([self.density(c, n)
                           for c, n in zip(orbitals, counts)])
        else:
            raise RuntimeError("self-consistency was not reached")
        levels, orbitals = [], []
        for f in fock:
            e, c = np.linalg.eigh(self.x.T @ f @ self.x)
            levels.append(e)
            orbitals.append(self.x @ c)
        return SimpleNamespace(energy=energy, eps=levels, orb=orbitals, dm=dm)

    def frontier(self, omega):
        lr, n = self.long_range(omega), self.nocc
        neutral = self.solve(omega, lr, n, n, self.starts[0])
        self.starts[0] = neutral.dm
        if 1 not in self.starts:
            for charge, up, down in [(1, n, n-1), (-1, n+1, n)]:
                self.starts[charge] = np.array([
                    self.density(neutral.orb[0], up),
                    self.density(neutral.orb[0], down)])
        cation = self.solve(omega, lr, n, n-1, self.starts[1])
        anion = self.solve(omega, lr, n+1, n, self.starts[-1])
        self.starts[1], self.starts[-1] = cation.dm, anion.dm
        ip = cation.energy - neutral.energy
        ip_anion = neutral.energy - anion.energy
        homo, anion_homo = neutral.eps[0][n-1], anion.eps[0][n]
        return SimpleNamespace(
            ip=ip, ip_anion=ip_anion, homo=homo, anion_homo=anion_homo,
            jn=homo+ip, ja=anion_homo+ip_anion, lumo=neutral.eps[0][n],
            hole=cation.eps[1][n-1], neutral=neutral,
            cation=cation, anion=anion, lr=lr)


def objective(result):
    return result.jn**2 + result.ja**2


def tune(molecule, nodes):
    data = {float(w): molecule.frontier(float(w)) for w in nodes}
    for _ in range(8):
        w = np.array(sorted(data))
        pn = np.polyfit(w, [data[v].jn for v in w], len(w)-1)
        pa = np.polyfit(w, [data[v].ja for v in w], len(w)-1)
        scan = np.linspace(0.8*w[0], 1.25*w[-1], 8001)
        jn, ja = np.polyval(pn, scan), np.polyval(pa, scan)
        guess = float(scan[np.argmin(jn**2 + ja**2)])
        nearest = min(data, key=lambda value: abs(value-guess))
        if abs(nearest-guess) < 0.002:
            break
        data[guess] = molecule.frontier(guess)
    else:
        raise RuntimeError("tuning did not settle")
    assert w[0] < guess < w[-1]
    roots = []
    for values in (jn, ja):
        crossings = np.where(values[:-1] * values[1:] <= 0)[0]
        roots.append(min(scan[crossings], key=lambda v: abs(v-nearest))
                     if len(crossings) else np.nan)
    slopes = [np.polyval(np.polyder(p), nearest) for p in (pn, pa)]
    if np.all(np.isfinite(roots)):
        assert min(roots)-0.003 <= nearest <= max(roots)+0.003
    best = data[nearest]
    for orbital in (best.neutral.orb[0][:, molecule.nocc-1],
                    best.anion.orb[0][:, molecule.nocc]):
        assert np.max(np.abs(orbital[~molecule.odd])) < 1e-3
    return SimpleNamespace(omega=nearest, data=data, best=best, roots=roots,
                           slopes=slopes, shift=abs(nearest-guess))


# Exchange energy from the uniform-gas exchange hole.
rho_test = 0.3
k_test = np.cbrt(6*np.pi**2*rho_test)
hole_error = 0.0
for a_test in (0.08, 0.3, 1.0, 2.5, 4.0):
    omega_test = 2*a_test*k_test
    def hole_integrand(r):
        x = k_test*r
        hole = 9*(special.spherical_jn(1, x)/x)**2
        return 4*np.pi*r*special.erfc(omega_test*r)*hole
    integral = integrate.quad(hole_integrand, 1e-7, 7/omega_test,
                              limit=300, epsabs=1e-11)[0]
    direct = -0.5*rho_test**2*integral
    formula = float(short_range_exchange(np.array([rho_test]), omega_test)[0][0])
    hole_error = max(hole_error, abs(formula/direct-1))
assert hole_error < 1e-6
rho_values = np.geomspace(1e-6, 3, 30)
step = 1e-4*rho_values
upper = short_range_exchange(rho_values+step, 0.4)[0]
lower = short_range_exchange(rho_values-step, 0.4)[0]
potential = short_range_exchange(rho_values, 0.4)[1]
assert np.allclose((upper-lower)/(2*step), potential, rtol=2e-6, atol=1e-9)

# Tune the first molecule, then use its optimum to place later trial points.
ethylene = Oligomer(1)
first = tune(ethylene, (0.2, 0.4, 0.6))
butadiene, hexatriene = Oligomer(2), Oligomer(3)
later_nodes = first.omega*np.array([0.6, 0.8, 1.0])
second = tune(butadiene, later_nodes)
third = tune(hexatriene, later_nodes)
molecules, tuned = [ethylene, butadiene, hexatriene], [first, second, third]
assert first.omega > second.omega > third.omega

# Direct points on both sides of a tuned minimum.
side_values = [objective(butadiene.frontier(second.omega+d))
               for d in (-0.05, 0.05)]
assert min(side_values) > objective(second.best)

# Independent PySCF calculations at the two exchange limits.
n = ethylene.nocc
hf_side = ethylene.solve(200.0, ethylene.long_range(200.0), n, n,
                         first.best.neutral.dm)
reference = dft.RKS(ethylene.mol)
reference.xc, reference.grids.atom_grid = "hf,vwn", GRID
hf_error = abs(reference.kernel()-hf_side.energy)
assert reference.converged and hf_error < 1e-4
lda_side = ethylene.solve(1e-8, np.zeros_like(ethylene.eri), n, n-1,
                          first.best.cation.dm)
reference = dft.UKS(ethylene.molecule(charge=1, spin=1))
reference.xc, reference.grids.atom_grid = "lda,vwn", GRID
lda_error = abs(reference.kernel(dm0=lda_side.dm)-lda_side.energy)
assert reference.converged and lda_error < 1e-4

# Ionization energy from fractional-occupation orbital energies.
points, weights = np.polynomial.legendre.leggauss(4)
fraction_levels = []
for fraction in (points+1)/2:
    state = ethylene.solve(first.omega, first.best.lr, n, n-1+fraction,
                           first.best.cation.dm)
    fraction_levels.append(state.eps[1][n-1])
janak_ip = -np.dot(weights/2, fraction_levels)
assert abs(janak_ip-first.best.ip) < 3e-4

# Grid sensitivity, then the lowest anion without and with diffuse functions.
# The extra electron is in pi* in 6-31G but in a diffuse sigma orbital in 6-31++G.
fine = Oligomer(1, grid=FINE_GRID).frontier(first.omega)
grid_error = max(abs(fine.jn-first.best.jn), abs(fine.ja-first.best.ja))
assert grid_error < 5e-4
compact = Oligomer(1, basis="6-31g").frontier(first.omega)
diffuse = Oligomer(1, basis="6-31++g").frontier(first.omega)
assert (diffuse.ip_anion-compact.ip_anion)*EV > 0.1

print("LC-LDA/3-21G; w in bohr^-1, energies in eV")
print(f"Bonds C=C, C-C, C-H: {DOUBLE:.2f}, {SINGLE:.2f}, {CH:.2f} angstrom")
for molecule, result in zip(molecules, tuned):
    b = result.best
    print(f"{molecule.name}: tuned w = {result.omega:.3f} bohr^-1")
    print(f"  1/w = {BOHR/result.omega:.3f} angstrom")
    print(f"  roots J_N, J_A = {result.roots[0]:.3f}, "
          f"{result.roots[1]:.3f} bohr^-1")
    print(f"  IP neutral, anion = {b.ip*EV:.3f}, {b.ip_anion*EV:.3f} eV")
    print(f"  HOMO neutral, anion = {b.homo*EV:.3f}, "
          f"{b.anion_homo*EV:.3f} eV")
    print(f"  J_N, J_A = {b.jn*EV:.4f}, {b.ja*EV:.4f} eV")
    print(f"  neutral LUMO = {b.lumo*EV:.3f} eV")
    print(f"  IP difference = {(b.ip-b.ip_anion)*EV:.3f} eV")
print(f"w change C2 to C4 = {second.omega-first.omega:.3f} bohr^-1")
print(f"w change C4 to C6 = {third.omega-second.omega:.3f} bohr^-1")
for molecule, result in zip(molecules[1:], tuned[1:]):
    transfer = result.data[float(later_nodes[-1])]
    print(f"{molecule.name} at C2 w: J_N, J_A = "
          f"{transfer.jn*EV:.4f}, {transfer.ja*EV:.4f} eV")
for omega in (0.2, 0.6):
    b = first.data[omega]
    print(f"C2H4 w={omega:.1f}: J_N, half level change = "
          f"{b.jn*EV:.3f}, {(b.homo-b.hole)*EV/2:.3f} eV")
s2 = np.square(third.slopes)
weighted_root = np.dot(s2, third.roots)/s2.sum()
print(f"C6H8 slope-weighted root = {weighted_root:.3f} bohr^-1")
print(f"C2H4 IP from fractional levels = {janak_ip*EV:.4f} eV")
print(f"C4H6 J at minimum = {np.sqrt(objective(second.best))*EV:.4f} eV")
print(f"C4H6 J at w-0.05, w+0.05 = {np.sqrt(side_values[0])*EV:.4f}, "
      f"{np.sqrt(side_values[1])*EV:.4f} eV")
print(f"C2H4 anion IP, 6-31G = {compact.ip_anion*EV:.3f} eV")
print(f"C2H4 anion IP, 6-31++G = {diffuse.ip_anion*EV:.3f} eV")
print(f"Largest grid change in J_N or J_A = {grid_error*EV:.5f} eV")
print(f"Largest remaining w shift = {max(t.shift for t in tuned):.4f} bohr^-1")
print(f"Exchange-hole relative error = {hole_error:.1e}")
print(f"HF-side, LDA-side energy errors = {hf_error*EV:.5f}, "
      f"{lda_error*EV:.5f} eV")
print("no test failed")
```

Running it gives:

```
LC-LDA/3-21G; w in bohr^-1, energies in eV
Bonds C=C, C-C, C-H: 1.34, 1.46, 1.09 angstrom
C2H4: tuned w = 0.436 bohr^-1
  1/w = 1.215 angstrom
  roots J_N, J_A = 0.438, 0.431 bohr^-1
  IP neutral, anion = 11.001, -2.917 eV
  HOMO neutral, anion = -10.991, 2.903 eV
  J_N, J_A = 0.0094, -0.0140 eV
  neutral LUMO = 2.927 eV
  IP difference = 13.917 eV
C4H6: tuned w = 0.364 bohr^-1
  1/w = 1.456 angstrom
  roots J_N, J_A = 0.367, 0.360 bohr^-1
  IP neutral, anion = 9.352, -1.461 eV
  HOMO neutral, anion = -9.338, 1.448 eV
  J_N, J_A = 0.0145, -0.0131 eV
  neutral LUMO = 1.474 eV
  IP difference = 10.813 eV
C6H8: tuned w = 0.318 bohr^-1
  1/w = 1.662 angstrom
  roots J_N, J_A = 0.321, 0.313 bohr^-1
  IP neutral, anion = 8.453, -0.669 eV
  HOMO neutral, anion = -8.442, 0.651 eV
  J_N, J_A = 0.0111, -0.0183 eV
  neutral LUMO = 0.681 eV
  IP difference = 9.122 eV
w change C2 to C4 = -0.072 bohr^-1
w change C4 to C6 = -0.045 bohr^-1
C4H6 at C2 w: J_N, J_A = -0.2309, -0.2281 eV
C6H8 at C2 w: J_N, J_A = -0.3532, -0.3492 eV
C2H4 w=0.2: J_N, half level change = 1.655, 1.643 eV
C2H4 w=0.6: J_N, half level change = -0.485, -0.468 eV
C6H8 slope-weighted root = 0.318 bohr^-1
C2H4 IP from fractional levels = 11.0004 eV
C4H6 J at minimum = 0.0195 eV
C4H6 J at w-0.05, w+0.05 = 0.2972, 0.2357 eV
C2H4 anion IP, 6-31G = -2.714 eV
C2H4 anion IP, 6-31++G = -0.927 eV
Largest grid change in J_N or J_A = 0.00070 eV
Largest remaining w shift = 0.0008 bohr^-1
Exchange-hole relative error = 1.1e-11
HF-side, LDA-side energy errors = 0.00000, 0.00000 eV
no test failed
```
